# Reciprocity and series combination of transmission probabilities

An aperture plate inside a tube lets a process chamber and a pumped chamber hold different pressures of O₂. In free molecular flow, the conductance of such an assembly follows from the transmission probabilities of its parts. This tutorial derives the combination rule and applies it to the plate.

## 1. Premises and definitions

1. Molecules collide with walls and not with each other.
2. The flow is steady, and walls and gas share one temperature $T$. Walls re-emit every molecule they receive, with the cosine law.
3. An *element* is a duct with two open ends. Every molecule that enters it eventually leaves through one of these ends.
4. At each joint between elements, molecules are re-randomised: those crossing the joint plane in either direction are spread uniformly over its area and follow the cosine law, whatever their earlier path.

For an element with end areas $A_1$ and $A_2$, let $W_{12}$ be the probability that a molecule entering at end 1, uniformly over the area and with the cosine law, leaves at end 2. Let $W_{21}$ be the probability for the opposite direction. Both are taken to be greater than zero. By premise 1, they do not depend on gas density.

## 2. Reciprocity

Connect the element to two large reservoirs that hold the same gas at number density $n$ and temperature $T$. With molecular mass $m$, the Maxwell distribution gives the rate at which molecules cross unit area from one side:

$$
\Gamma=n\int_0^\infty v_x\sqrt{\frac{m}{2\pi k_BT}}\;e^{-mv_x^2/(2k_BT)}\,dv_x
=n\sqrt{\frac{k_BT}{2\pi m}}=\frac{n\bar v}{4},
\qquad \bar v=\sqrt{\frac{8k_BT}{\pi m}} .
$$

The velocities in the reservoirs are isotropic, so the entering molecules follow the cosine law, and the uniform density spreads them evenly over each opening. The definitions of $W_{12}$ and $W_{21}$ therefore apply. The two transmitted rates are $A_1\Gamma W_{12}$ and $A_2\Gamma W_{21}$.

Reservoirs of equal density and temperature are in equilibrium, so there is no net flow between them. The two rates are equal, and division by $\Gamma$ gives

$$
\boxed{A_1W_{12}=A_2W_{21}\equiv G}
$$

The quantity $G$ is an effective area that has the same value in both directions. The probabilities do not depend on density, so the relation also holds when the reservoirs have different densities.

For a tube whose two ends have equal area, reciprocity gives $W_{12}=W_{21}$. One number $W$ then describes the tube.

## 3. Two elements in series

Let element $X$ have end areas $A_a$ and $A_b$, and let element $Y$ have end areas $A_b$ and $A_c$. They meet at a joint of area $A_b$. Write $X_{ab}$, $X_{ba}$, $Y_{bc}$ and $Y_{cb}$ for their transmission probabilities.

Follow a molecule that enters at $a$:

- It reaches the joint with probability $X_{ab}$.
- From the joint it enters $Y$ and leaves at $c$ with probability $Y_{bc}$.
- Otherwise it returns to the joint, with probability $1-Y_{bc}$, and enters $X$ from the right.
- From there it escapes at $a$ with probability $X_{ba}$, or comes back to the joint with probability $1-X_{ba}$.

Premise 4 makes these probabilities the same on every pass. One complete detour, first into $Y$ and then into $X$, has probability $(1-Y_{bc})(1-X_{ba})$. This is less than 1, so the sum over the number $j$ of detours converges:

$$
W_{ac}=X_{ab}Y_{bc}\sum_{j=0}^{\infty}\left[(1-X_{ba})(1-Y_{bc})\right]^j
=\frac{X_{ab}Y_{bc}}{X_{ba}+Y_{bc}-X_{ba}Y_{bc}} .
$$

Take the reciprocal and divide each term:

$$
\frac1{W_{ac}}=\frac{X_{ba}}{X_{ab}Y_{bc}}+\frac1{X_{ab}}-\frac{X_{ba}}{X_{ab}} .
$$

Reciprocity of $X$ gives $X_{ba}/X_{ab}=A_a/A_b$. Insert this and divide by $A_a$:

$$
\frac1{A_aW_{ac}}=\frac1{A_aX_{ab}}+\frac1{A_bY_{bc}}-\frac1{A_b}.
$$

In terms of effective areas, this is

$$
\boxed{\frac1G=\frac1{G_X}+\frac1{G_Y}-\frac1{A_b}}
\tag{1}
$$

Following a molecule from $c$ to $a$ exchanges the roles of $X$ and $Y$ and leaves the right side of (1) unchanged. The combined element therefore obeys reciprocity too, and can be used as one element in the next combination.

**Equal bores.** If all areas equal $A$, then $G_X=AW_1$, $G_Y=AW_2$ and $G=AW$. Multiplying (1) by $A$ gives Oatley's rule:

$$
\boxed{\frac1W=\frac1{W_1}+\frac1{W_2}-1}
$$

The term $-1$ has a direct meaning. Two openings of zero length, each with $W_i=1$, must combine to $W=1$. The plain sum of reciprocals would give $W=1/2$, because it counts the entrance opening twice.

## 4. Many elements and changes of bore

Applying (1) repeatedly to a chain of elements adds one reciprocal effective area per element and subtracts one reciprocal area per joint:

$$
\frac1G=\sum_{\text{elements}}\frac1{G_k}-\sum_{\text{joints}}\frac1{A_{\text{joint}}}.
\tag{2}
$$

Now let the chain consist of $n$ tubes, where tube $i$ has constant bore area $A_i$ and transmission probability $W_i$. Where tube $i$ meets tube $i+1$, the narrower bore opens within the cross-section of the wider one, and a flat annular wall closes the rest.

Treat this step as an element of zero length. It has one joint plane on each side, with areas $A_i$ and $A_{i+1}$. A molecule arriving from the wide side is uniformly spread, so it meets the narrow opening with probability equal to the area ratio, narrow over wide. A molecule arriving from the narrow side passes with probability 1. In both directions, area times probability gives the same effective area:

$$
G_{\text{step}}=\min(A_i,A_{i+1}).
$$

The contribution of the step and its two joint planes to (2) is

$$
\frac1{\min(A_i,A_{i+1})}-\frac1{A_i}-\frac1{A_{i+1}}
=-\frac1{\max(A_i,A_{i+1})},
$$

because one of the two areas is the minimum and the other is the maximum. If the areas are equal, the contribution is $-1/A_i$, as for a plain joint. With $G=A_1W$, where $W$ is the probability from the entrance of tube 1 to the exit of tube $n$, equation (2) becomes

$$
\frac1{A_1W}=\sum_{i=1}^{n}\frac1{A_iW_i}-\sum_{i=1}^{n-1}\frac1{\max(A_i,A_{i+1})}.
$$

Subtract $1/A_1$ from both sides. On the right, write

$$
\frac1{A_iW_i}=\frac{1-W_i}{A_iW_i}+\frac1{A_i},
\qquad
\sum_{i=1}^{n}\frac1{A_i}-\frac1{A_1}=\sum_{i=1}^{n-1}\frac1{A_{i+1}} .
$$

The result is Haefer's rule:

$$
\boxed{\frac{1-W}{A_1W}=\sum_{i=1}^{n}\frac{1-W_i}{A_iW_i}
+\sum_{i=1}^{n-1}\left[\frac1{A_{i+1}}-\frac1{\max(A_i,A_{i+1})}\right]}
$$

At a contraction, $A_{i+1}<A_i$, the bracket is $1/A_{i+1}-1/A_i$, which is positive. At an expansion or an equal-bore joint it is zero. The direction matters here because $W$ on the left refers to entrance area $A_1$. The product $A_1W$ is the same in both directions.

## 5. Aperture plate inside a tube

A tube of bore area $A$ is divided by a plate with a hole of area $a<A$. The tube section before the plate has transmission probability $W_1$, the hole has $W_h$, and the section after the plate has $W_3$. The chain of bores is $A$, $a$, $A$: one contraction followed by one expansion. Haefer's rule gives

$$
\frac{1-W}{AW}=\frac{1-W_1}{AW_1}+\frac{1-W_h}{aW_h}+\frac{1-W_3}{AW_3}+\frac1a-\frac1A .
$$

Multiply by $A$ and add 1:

$$
\boxed{\frac1W=\frac1{W_1}+\frac{A}{aW_h}+\frac1{W_3}-2}
\tag{3}
$$

For a plate of zero thickness, a molecule that enters the hole passes through it, so $W_h=1$. If both tube sections also have zero length, $W_1=W_3=1$ and (3) gives $W=a/A$, the probability of meeting the hole.

## 6. From probability to pressure ratio

Let the chambers at the two ends have number densities $n_1$ and $n_2$. The net molecular rate is the difference of the two transmitted rates:

$$
\dot N=\frac{\bar v}{4}\left(n_1AW-n_2AW\right)=\frac{\bar v}{4}AW\,(n_1-n_2).
$$

Multiplying by $k_BT$ and using $p=nk_BT$ gives the throughput $Q$ and the conductance $C$:

$$
Q=C(p_1-p_2),\qquad C=\frac{\bar v}{4}AW .
$$

Let the downstream chamber be pumped with speed $S$, defined by $Q=Sp_2$, and let it have no other gas source. Equating the two expressions for $Q$ gives

$$
C(p_1-p_2)=Sp_2
\quad\Longrightarrow\quad
\frac{p_1}{p_2}=1+\frac SC .
\tag{4}
$$

## 7. Numerical illustration: differential pumping of O₂

Consider a model assembly at 300 K with O₂ of molecular mass 32 amu. The tube bore has diameter 40 mm, and a plate of zero thickness has a central hole of diameter 10 mm. The transmission probabilities of the tube sections are assumed to be $W_1=$ 0.5 and $W_3=$ 0.4. The upstream pressure is 0.01 Pa and the downstream pumping speed is 0.1 m³/s. All premises of Section 1 are taken to hold.

**Step 1: area ratio.** $A/a=(D/d)^2=$ 16.0, where $D$ and $d$ are the diameters of bore and hole.

**Step 2: transmission probability.** The terms of (3) are:

| Term | Value |
|---|---|
| $1/W_1$ | 2.00 |
| $A/a$ | 16.0 |
| $1/W_3$ | 2.50 |
| Correction | $-2$ |
| $1/W$ | 18.5 |

Hence $W=$ 0.0541. The hole supplies the largest term.

**Step 3: conductance.** The mean speed is $\bar v=$ 446 m/s and the bore area is $A=$ 12.6 cm². The conductance is $C=$ 0.00757 m³/s.

**Step 4: pressures.** Equation (4) gives $p_1/p_2=$ 14.2, so the downstream pressure is $p_2=$ 7.03 × 10⁻⁴ Pa.

Omitting the correction $-2$ would give a conductance of 0.00683 m³/s and a pressure ratio of 15.6. The plain sum of reciprocals thus underestimates the conductance of this model assembly by 9.76 percent and overstates the pressure separation.